**Ground-transition shift of a segregated InGaAs/GaAs well**

The program computes the electron and heavy-hole ground levels for Muraki's profile, where \(R\) is the segregation coefficient, \(N\) the nominal number of monolayers and \(x_0\) the nominal indium fraction. With band-edge depths linear in composition and constant masses, both levels rise with \(R\). The program asserts that the profile follows from the surface balance, conserves indium and is a mixture of displaced profiles. It also asserts that the levels increase over sampled values of \(R\) for \(N=1,3,10,20\), and it compares the transfer calculation with the closed-form square well and with finite-difference diagonalization. Further assertions cover the initial slope, the variational upper bound, the thin-well limit and the reversal of the electron shift by gap bowing at \(N=1\). For \(N=10\) and \(x_0=0.20\), the output shows a blue shift of 16.7 meV at \(R=0.8\) and 33.0 meV at \(R=0.9\). Gap bowing with a parameter of 0.5 eV lowers the shift at \(R=0.8\) by 2.9 meV. That parameter is close to the value for the unstrained alloy. In a strained well the effective bowing is smaller, so this correction is on the large side, and the uncertainty in the band offset can matter as much.

## Program and output

```python
"""
Indium segregation in a narrow InGaAs/GaAs quantum well.
Result under test: for the Muraki profile
    x_n = x0 (1 - R^n)             for 1 <= n <= N
    x_n = x0 (1 - R^N) R^(n - N)   for n > N
the electron and heavy-hole ground levels, and so the e1-hh1 transition, rise
strictly with the segregation coefficient R, if the band-edge depth is linear
in x and the masses are constant.  Gap bowing can reverse this in thin wells.
Symbols: n monolayer index, N nominal number of monolayers, x0 nominal indium
fraction, D depth of the nominal well, w(j) probability of the square-well
ground state inside a well displaced by j monolayers.
Energies in meV from the GaAs band edges (bound levels negative), lengths in nm.
"""
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import struve, y1

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e21       # hbar^2/2m0 in meV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12  # e^2/(4 pi eps0) in meV nm

# Rough typical parameters of a strained InGaAs/GaAs well at low temperature
X0, N_ML, ML = 0.20, 10, 0.283
GAP, SLOPE, SPLIT = 1520.0, 1100.0, 0.65
M_E, M_H = 0.065, 0.35
R_MAIN = 0.8
# Rough values used only to size neglected effects
BOWING, SWELLING = 500.0, 0.14
EPS_R, M_H_PLANE = 13.0, 0.15


def muraki(R, N=N_ML, x0=X0, count=None):
    """Indium fraction of each monolayer, followed until the tail is negligible."""
    if count is None:
        count = N + (int(np.log(1e-11) / np.log(R)) + 1 if R > 0 else 1)
    n = np.arange(1, count + 1)
    tail = (1 - R**N) * R**np.maximum(n - N, 0)
    return x0 * np.where(n <= N, 1 - R**n, tail)


def is_below_ground(E, depth, m, m_barrier, width):
    """True if E is below the ground level: no node and growth on the right."""
    q2 = (E + depth) * m / HB
    k = np.maximum(np.sqrt(np.abs(q2)), 1e-12)
    c = np.where(q2 > 0, np.cos(k * width), np.cosh(k * width))
    s = np.where(q2 > 0, np.sin(k * width), np.sinh(k * width)) / k
    decay = np.sqrt(-E * m_barrier / HB) / m_barrier
    psi, flux = 1.0, decay
    for a, b, g in zip(c.tolist(), (s * m).tolist(), (-q2 * s / m).tolist()):
        psi, flux = a * psi + b * flux, g * psi + a * flux
        if psi <= 0:
            return False
    return flux + decay * psi > 0


def ground_level(depth, mass, width, valence_rise=None):
    """Ground level of a stack of uniform layers, by transfer and bisection.
    With valence_rise given, the mass follows the two-band energy dependence."""
    low, high = -float(np.max(depth)), 0.0
    for _ in range(70):
        E = 0.5 * (low + high)
        if valence_rise is None:
            m, m_barrier = np.full(len(depth), mass), mass
        else:
            m = mass * (1 + (E - valence_rise) / GAP)
            m_barrier = mass * (1 + E / GAP)
        if is_below_ground(E, depth, m, m_barrier, width):
            low = E
        else:
            high = E
    return 0.5 * (low + high)


def levels(R, N=N_ML, split=SPLIT, hole_mass=M_H, bowing=0.0, swelling=0.0,
           two_band=False):
    """Electron and hole ground levels; bowing keeps the depth at x0 fixed."""
    x = muraki(R, N)
    reduction = (SLOPE + bowing * X0) * x - bowing * x**2
    width = ML * (1 + swelling * x)
    rise = (1 - split) * reduction
    e = ground_level(split * reduction, M_E, width, rise if two_band else None)
    return np.array([e, ground_level(rise, hole_mass, width)])


def shift(R, **options):
    return float(np.sum(levels(R, **options) - levels(0.0, **options)))


def grid_state(R, depth_per_x, mass, per_layer, pad=212):
    """Ground level and probabilities by finite-difference diagonalization."""
    x = np.concatenate([np.zeros(pad), muraki(R), np.zeros(pad)])
    potential = -depth_per_x * np.repeat(x, per_layer)
    hop = HB / mass / (ML / per_layer)**2
    E, v = eigh_tridiagonal(potential + 2 * hop,
                            np.full(len(potential) - 1, -hop),
                            select='i', select_range=(0, 0))
    return E[0], v[:, 0]**2


def grid_levels(R, per_layer):
    return np.array([grid_state(R, SPLIT * SLOPE, M_E, per_layer)[0],
                     grid_state(R, (1 - SPLIT) * SLOPE, M_H, per_layer)[0]])


# ---- profile: surface balance, indium conservation, mixture property ----
surface, grown = 0.0, []
for n in range(1, 61):
    surface = R_MAIN * surface + (X0 if n <= N_ML else 0.0)
    grown.append((1 - R_MAIN) * surface)
    surface = surface
assert np.allclose(grown, muraki(R_MAIN, count=60), atol=1e-14)
assert abs(muraki(R_MAIN).sum() - N_ML * X0) < 1e-9
for R_low, R_high in [(0.0, 0.8), (0.6, 0.8), (0.3, 0.9)]:
    q = np.empty(80)
    q[0] = (1 - R_high) / (1 - R_low)
    q[1:] = q[0] * (R_high - R_low) * R_high**np.arange(79)
    mixed = np.convolve(q, muraki(R_low, count=80))[:80]
    assert q.min() >= 0 and np.allclose(mixed, muraki(R_high, count=80), atol=1e-13)

# ---- square well: closed-form level and displaced-well probabilities ----
L = N_ML * ML
D = np.array([SPLIT, 1 - SPLIT]) * SLOPE * X0
MASS = np.array([M_E, M_H])
square = levels(0.0)
wave, decay_const, overlap = [], [], []
J = np.arange(-40, 401)
for depth, mass, level in zip(D, MASS, square):
    u = depth * mass / HB
    k = brentq(lambda t: t * np.sin(t * L / 2)
               - np.sqrt(max(u - t * t, 0.0)) * np.cos(t * L / 2),
               1e-9, min(np.sqrt(u), np.pi / L))
    kap = np.sqrt(u - k * k)
    assert abs(-HB * kap**2 / mass - level) < 1e-7
    A2 = 2 / (L + 2 / kap)

    def cumulative(z):
        a = np.abs(z)
        i = np.minimum(a, L / 2)
        o = np.maximum(a - L / 2, 0)
        inside = i / 2 + np.sin(2 * k * i) / (4 * k)
        outside = np.cos(k * L / 2)**2 * (1 - np.exp(-2 * kap * o)) / (2 * kap)
        return np.sign(z) * A2 * (inside + outside)

    assert abs(2 * cumulative(np.array(500.0)) - 1) < 1e-9
    overlap.append(cumulative(L / 2 + J * ML) - cumulative(-L / 2 + J * ML))
    wave.append(k)
    decay_const.append(kap)
overlap = np.array(overlap)
w0, w1 = overlap[:, 40], overlap[:, 41]

# ---- initial slope against difference quotients of the full calculation ----
slope_formula = D * (w0 - w1)
step = 1e-3
slope_numeric = (2 * (levels(step) - square) / step
                 - (levels(2 * step) - square) / (2 * step))
assert np.allclose(slope_numeric, slope_formula, rtol=2e-3)

# ---- strict growth with R, for several nominal widths ----
R_list = np.round(np.arange(0, 0.91, 0.1), 2)
table = np.array([levels(R) for R in R_list])
assert np.all(np.diff(table, axis=0) > 0)
for N in (1, 3, 20):
    other = np.array([levels(R, N=N) for R in (0.0, 0.3, 0.6, 0.8)])
    assert np.all(np.diff(other, axis=0) > 0)

# ---- variational upper bound on the level shifts ----
main = levels(R_MAIN)
bounds = {}
for R in (0.3, 0.6, R_MAIN):
    p = (1 - R) * R**np.arange(300)
    best = [max(np.dot(p, w[40 - j:340 - j]) for j in range(0, 30)) for w in overlap]
    bounds[R] = D * (w0 - np.array(best))
    assert np.all(levels(R) - square <= bounds[R])

# ---- finite-difference diagonalization and its convergence ----
coarse, fine = grid_levels(R_MAIN, 10), grid_levels(R_MAIN, 20)
err_coarse, err_fine = np.abs(coarse - main), np.abs(fine - main)
assert np.all(err_fine < 0.01)
assert np.all((err_coarse / err_fine > 3) & (err_coarse / err_fine < 5))
grid_shift_10 = np.sum(coarse - grid_levels(0.0, 10))
grid_shift_20 = np.sum(fine - grid_levels(0.0, 20))
assert abs(grid_shift_20 - np.sum(main - square)) < 0.01

# ---- thin-well limit: one monolayer with a depth scaled towards zero ----
R_thin = 0.5
spread = 2 * ML * R_thin * (2 + R_thin) / (3 * (1 - R_thin**2))
thin_error = []
for scale in (0.1, 0.01):
    d_thin = scale * D[0]
    computed = (ground_level(d_thin * muraki(R_thin, 1) / X0, M_E, ML)
                - ground_level(d_thin * muraki(0.0, 1) / X0, M_E, ML))
    s_thin = d_thin * M_E / HB * ML
    thin_error.append(abs(computed / (HB / M_E * s_thin**3 * spread / 4) - 1))
assert thin_error[1] < 0.01 and 7 < thin_error[0] / thin_error[1] < 13

# ---- bowing reverses the electron shift of a one-monolayer well ----
one_linear = levels(R_MAIN, N=1) - levels(0.0, N=1)
one_bowed = levels(R_MAIN, N=1, bowing=BOWING) - levels(0.0, N=1, bowing=BOWING)
assert one_linear[0] > 0 > one_bowed[0]


# ---- exciton binding with a separable variational function ----
def inverse_distance(z, lam):
    """Mean of 1/sqrt(rho^2+z^2) for an in-plane function exp(-rho/lam)."""
    t = 2 * z / lam
    return 4 / lam**2 * z * (np.pi / 2 * (struve(1, t) - y1(t)) - 1)


direct = quad(lambda r: 4 / 81 * r * np.exp(-2 * r / 9) / np.hypot(r, 2.0), 0, 200)[0]
assert abs(direct - inverse_distance(2.0, 9.0)) < 1e-7


def exciton_binding(R, per_layer=4):
    pe = grid_state(R, SPLIT * SLOPE, M_E, per_layer)[1]
    ph = grid_state(R, (1 - SPLIT) * SLOPE, M_H, per_layer)[1]
    pair = np.correlate(pe, ph, mode='full')
    h = ML / per_layer
    z = np.maximum(np.abs(np.arange(len(pair)) - (len(pe) - 1)) * h, h / 3)
    keep = pair > 1e-12
    mu = M_E * M_H_PLANE / (M_E + M_H_PLANE)
    result = minimize_scalar(
        lambda lam: HB / mu / lam**2
        - COULOMB / EPS_R * np.dot(pair[keep], inverse_distance(z[keep], lam)),
        bounds=(3, 60), method='bounded')
    return -result.fun


binding_0, binding_R = exciton_binding(0.0), exciton_binding(R_MAIN)

# ---- size of neglected effects on the shift at the main R ----
base = float(np.sum(main - square))
variants = {
    "gap bowing 0.5 eV": shift(R_MAIN, bowing=BOWING),
    "two-band electron mass": shift(R_MAIN, two_band=True),
    "strained layer thickness": shift(R_MAIN, swelling=SWELLING),
    "conduction share 0.55": shift(R_MAIN, split=0.55),
    "conduction share 0.75": shift(R_MAIN, split=0.75),
    "hole mass 0.45": shift(R_MAIN, hole_mass=0.45),
    "one grid site per monolayer": float(np.sum(grid_levels(R_MAIN, 1)
                                                - grid_levels(0.0, 1))),
    "exciton binding": base - (binding_R - binding_0),
}
assert all(value > 0 for value in variants.values())

# ---- output ----
print(f"x0 = {X0:.2f}, N = {N_ML}, monolayer = {ML:.3f} nm, width = {L:.2f} nm")
print(f"GaAs gap = {GAP:.0f} meV, gap reduction = {SLOPE:.0f} meV per unit x")
print(f"conduction share = {SPLIT:.2f}, masses e, hh = {M_E}, {M_H} m0")
print(f"hbar^2/2m0 = {HB:.3f} meV nm^2")
print(f"well depths e, hh = {D[0]:.1f}, {D[1]:.1f} meV")
print(f"square well k e, hh = {wave[0]:.4f}, {wave[1]:.4f} 1/nm")
print(f"square well kappa e, hh = {decay_const[0]:.4f}, {decay_const[1]:.4f} 1/nm")
print(f"w(0) e, hh = {w0[0]:.4f}, {w0[1]:.4f}")
print(f"w(1) e, hh = {w1[0]:.4f}, {w1[1]:.4f}")
print(f"slope dE/dR at R=0, formula e, hh = {slope_formula[0]:.3f}, {slope_formula[1]:.3f} meV")
print(f"slope dE/dR at R=0, numeric e, hh = {slope_numeric[0]:.3f}, {slope_numeric[1]:.3f} meV")
profile = muraki(R_MAIN)
print("x_n at R=0.8, n=1,5,10,11,15,20: "
      + ", ".join(f"{profile[n - 1]:.4f}" for n in (1, 5, 10, 11, 15, 20)))
print("R, E_e, E_hh, transition, shift (all energies meV)")
for R, (e, h) in zip(R_list, table):
    print(f"{R:.1f} {e:8.2f} {h:8.2f} {GAP + e + h:9.2f} {e + h - square.sum():7.2f}")
print(f"limit of the shift for R -> 1 = {-square.sum():.2f} meV")
print(f"R=0.8 level shifts e, hh = {main[0] - square[0]:.2f}, {main[1] - square[1]:.2f} meV")
print(f"R=0.8 upper bounds e, hh = {bounds[R_MAIN][0]:.2f}, {bounds[R_MAIN][1]:.2f} meV")
print(f"R=0.8 transition = {(GAP + main.sum()) / 1000:.4f} eV, shift = {base:.2f} meV")
for N in (1, 3, 5, 20, 30):
    print(f"R=0.8 shift for N = {N} ({N * ML:.2f} nm) = {shift(R_MAIN, N=N):.2f} meV")
print(f"mesh 10 to 20 points per layer changes shift by {grid_shift_20 - grid_shift_10:.5f} meV")
print(f"thin-limit relative error, depth x0.1, x0.01 = {thin_error[0]:.4f}, {thin_error[1]:.5f}")
print(f"N=1 R=0.8 shifts e, hh, linear = {one_linear[0]:.4f}, {one_linear[1]:.4f} meV")
print(f"N=1 R=0.8 shifts e, hh, bowed = {one_bowed[0]:.4f}, {one_bowed[1]:.4f} meV")
print(f"exciton binding R=0, R=0.8 = {binding_0:.2f}, {binding_R:.2f} meV")
print("change of the R=0.8 shift when an effect is put in (meV):")
for name, value in variants.items():
    print(f"  {name}: {value - base:+.2f}")
print(f"kT at 300 K = {sc.k * 300 / sc.e * 1000:.1f} meV")
print("checks complete")
```

Output:

```
x0 = 0.20, N = 10, monolayer = 0.283 nm, width = 2.83 nm
GaAs gap = 1520 meV, gap reduction = 1100 meV per unit x
conduction share = 0.65, masses e, hh = 0.065, 0.35 m0
hbar^2/2m0 = 38.100 meV nm^2
well depths e, hh = 143.0, 77.0 meV
square well k e, hh = 0.4122, 0.5764 1/nm
square well kappa e, hh = 0.2721, 0.6124 1/nm
w(0) e, hh = 0.4970, 0.7483
w(1) e, hh = 0.4913, 0.7340
slope dE/dR at R=0, formula e, hh = 0.816, 1.101 meV
slope dE/dR at R=0, numeric e, hh = 0.816, 1.101 meV
x_n at R=0.8, n=1,5,10,11,15,20: 0.0400, 0.1345, 0.1785, 0.1428, 0.0585, 0.0192
R, E_e, E_hh, transition, shift (all energies meV)
0.0   -43.38   -40.83   1435.79    0.00
0.1   -43.29   -40.70   1436.02    0.23
0.2   -43.14   -40.50   1436.36    0.57
0.3   -42.92   -40.21   1436.86    1.08
0.4   -42.58   -39.77   1437.65    1.87
0.5   -42.03   -39.05   1438.93    3.14
0.6   -41.08   -37.84   1441.09    5.30
0.7   -39.34   -35.69   1444.97    9.18
0.8   -35.89   -31.62   1452.49   16.71
0.9   -28.03   -23.14   1468.83   33.04
limit of the shift for R -> 1 = 84.21 meV
R=0.8 level shifts e, hh = 7.49, 9.21 meV
R=0.8 upper bounds e, hh = 8.73, 10.36 meV
R=0.8 transition = 1.4525 eV, shift = 16.71 meV
R=0.8 shift for N = 1 (0.28 nm) = 0.24 meV
R=0.8 shift for N = 3 (0.85 nm) = 3.38 meV
R=0.8 shift for N = 5 (1.41 nm) = 8.50 meV
R=0.8 shift for N = 20 (5.66 nm) = 14.17 meV
R=0.8 shift for N = 30 (8.49 nm) = 8.66 meV
mesh 10 to 20 points per layer changes shift by -0.00136 meV
thin-limit relative error, depth x0.1, x0.01 = 0.0049, 0.00050
N=1 R=0.8 shifts e, hh, linear = 0.0500, 0.1860 meV
N=1 R=0.8 shifts e, hh, bowed = -0.0535, 0.0524 meV
exciton binding R=0, R=0.8 = 8.56, 8.14 meV
change of the R=0.8 shift when an effect is put in (meV):
  gap bowing 0.5 eV: -2.92
  two-band electron mass: -0.42
  strained layer thickness: +1.27
  conduction share 0.55: +2.09
  conduction share 0.75: -1.43
  hole mass 0.45: +1.27
  one grid site per monolayer: +0.18
  exciton binding: +0.42
kT at 300 K = 25.9 meV
checks complete
```
